\section*{Fermi-Level Pinning by Dense Negative-U Defects at a Metal-Semiconductor Contact}

\section{Two charge states at zero temperature}

Take a metal, an insulating interlayer of thickness $\delta$ and permittivity $\varepsilon_i$, and a semiconductor. Defects of areal density $N$ lie in the plane where the semiconductor begins. In this first case each defect has charge $+e$ or $-e$ and nothing between, so it changes state by taking two electrons from the metal. The semiconductor holds no other charge, and the temperature is zero.

Energies are measured from the valence-band edge at the interface, and $x$ is the height of the Fermi level above that edge. Without interface charge the vacuum levels line up. The Fermi level then lies $\Phi_M$ below vacuum and the valence edge lies $\chi+E_g$ below it, so
\begin{equation}
x_0=\chi+E_g-\Phi_M ,
\end{equation}
with $\chi$ the electron affinity, $E_g$ the gap and $\Phi_M$ the metal work function.

Let $q$ be the mean charge per defect in units of $e$. The defect plane carries $eNq$ per area and the metal carries the opposite charge. By Gauss's law the interlayer field is $eNq/\varepsilon_i$, directed towards the metal if $q>0$. The electrostatic potential at the defects is therefore higher by $eNq\delta/\varepsilon_i$, and electron energies there are lower by $e$ times this. The Fermi level is common to both sides, so it rises relative to the lowered bands:
\begin{equation}
x=x_0+Wq,\qquad W=\frac{e^2\delta N}{\varepsilon_i}. \label{cap}
\end{equation}
This is a planar mean field: every defect is assigned the potential of a uniformly charged sheet.

Let the two electrons cost $2\bar e$ in total, measured from the valence edge. If a fraction $f$ of the defects is negative, then $q=(1-f)-f=1-2f$. The energy per defect, with the electrons taken from the metal, is
\begin{equation}
G=2f(\bar e-x_0)+\tfrac12Wq^2=(1-q)(\bar e-x_0)+\tfrac12Wq^2 .
\end{equation}
The second term is the field energy of the capacitor divided by the number of defects. Setting $dG/dq=-(\bar e-x_0)+Wq$ to zero gives $q=(\bar e-x_0)/W$, and Eq.~\eqref{cap} then gives
\begin{equation}
x=x_0+(\bar e-x_0)=\bar e .
\end{equation}
The metal has dropped out. Since $|q|\le1$, this requires $|\bar e-x_0|\le W$, or
\begin{equation}
N\ge N^*=\frac{\varepsilon_i|\bar e-x_0|}{e^2\delta}.
\end{equation}
Below $N^*$ all defects have the same charge and $x=x_0\pm W$, short of $\bar e$. This is what ``dense'' means here: the defects must be able to supply the whole interface dipole.

\section{Why the middle charge state is missing}

A real defect can also hold one electron. Let $n=0,1,2$ count its electrons, with charge $1-n$, and let the electrons pull on a local lattice coordinate $X$, scaled to unit force constant:
\begin{equation}
E_n(X)=n\epsilon+U_0\delta_{n2}-nFX+\tfrac12X^2 .
\end{equation}
Here $\epsilon$ is the unrelaxed one-electron level and $U_0>0$ the bare repulsion. Completing the square,
\begin{equation}
-nFX+\tfrac12X^2=\tfrac12(X-nF)^2-n^2R,\qquad R=\tfrac12F^2 .
\end{equation}
The relaxed energies are $E_0=0$, $E_1=\epsilon-R$ and $E_2=2\epsilon+U_0-4R$. A transition level is the Fermi energy at which two successive charge states cost the same:
\begin{align}
e_1&=E_1-E_0=\epsilon-R &&(+/0),\\
e_2&=E_2-E_1=\epsilon+U_0-3R &&(0/-),\\
U&=e_2-e_1=U_0-2R .
\end{align}
Relaxation grows as $n^2$ and so favours double occupation. If $2R>U_0$, then $U<0$ and the second electron is bound more strongly than the first. The pair energy is $E_2=e_1+e_2=2\bar e$, so the $\bar e$ of the first section is
\begin{equation}
\bar e=\tfrac12(e_1+e_2).
\end{equation}
At $x=\bar e$ the positive and negative states are degenerate, and the neutral one lies higher by $e_1-\bar e=-U/2$.

For the example I choose $\epsilon=1.20$, $U_0=0.40$ and $R=0.40$ eV. Then $e_1=0.80$ eV, $e_2=1.20+0.40-1.20=0.40$ eV, $U=-0.40$ eV and $\bar e=0.60$ eV. The neutral state lies 0.20 eV above the other two.

\section{The charge at finite temperature}

With a classical coordinate, integrating $\exp[-(X-nF)^2/2kT]$ over $X$ gives $\sqrt{2\pi kT}$ for every $n$. This common factor cancels, and the relaxed energies alone set the occupations. The one-electron state has two spin directions; the other two states are taken as nondegenerate. Define
\begin{equation}
y=\frac{x-\bar e}{kT},\qquad \lambda=2e^{U/2kT}.
\end{equation}
Because $e_1=\bar e-U/2$, the statistical weights of $n=0,1,2$ are
\begin{equation}
1,\qquad 2e^{(x-e_1)/kT}=\lambda e^{y},\qquad e^{2(x-\bar e)/kT}=e^{2y}.
\end{equation}
The mean charge is the first weight minus the third, over the sum. Dividing numerator and denominator by $e^y$,
\begin{equation}
q=\frac{1-e^{2y}}{1+\lambda e^y+e^{2y}}=-\frac{2\sinh y}{2\cosh y+\lambda}. \label{q}
\end{equation}
Direct quadrature over $X$ at $x=0.50$, 0.58, 0.61 and 0.70 eV reproduces this charge within $10^{-8}$.

At $y=0$ the charge vanishes and the neutral fraction is $\lambda/(2+\lambda)$. At 300 K, $kT=25.85$ meV and $\lambda=8.7\times10^{-4}$, so about $4\times10^{-4}$ of the defects are neutral. The plane is neutral because positive and negative defects balance.

The symmetry about $\bar e$ depends on equal degeneracies of the end states. If they are $g_0$ and $g_2$, zero charge requires $g_0=g_2e^{2y}$, hence
\begin{equation}
x=\bar e+\frac{kT}{2}\ln\frac{g_0}{g_2}.
\end{equation}
For $g_0/g_2=2$ the shift is 9 meV at 300 K. It vanishes as $T\to0$.

\section{Adding the depletion layer}

An n-type semiconductor with donor density $N_D$ adds a charge of its own. Let $kT\,v(z)$ be the upward bending of the bands at depth $z$. With nondegenerate electrons and no holes, the charge density is $eN_D(1-e^{-v})$. The electron energy is $-e$ times the potential, so Poisson's equation reads
\begin{equation}
kT\,v''=\frac{e^2N_D}{\varepsilon_s}(1-e^{-v}).
\end{equation}
Multiply by $v'$ and integrate from the bulk, where $v=v'=0$:
\begin{equation}
\tfrac12kT\,v'^2=\frac{e^2N_D}{\varepsilon_s}\left(v+e^{-v}-1\right).
\end{equation}
Gauss's law gives the positive charge number per area for upward bending, $D=\varepsilon_skT|v'(0)|/e^2$, so
\begin{equation}
D=\frac1e\sqrt{2\varepsilon_skTN_D\left(v_s+e^{-v_s}-1\right)},\qquad v_s=\frac{E_g-\xi-x}{kT}.
\end{equation}
Here $\xi$ is the distance from the bulk Fermi level to the conduction band. For downward bending the root takes a minus sign. A numerical solution of the boundary-value problem at $v_s=20$ agrees within a relative $10^{-4}$.

The interlayer field is set by all the charge on the semiconductor side. With $c=e^2\delta/\varepsilon_i$,
\begin{equation}
x=x_0+Wq(x)+cD(x). \label{self}
\end{equation}
As $x$ rises, the bands bend less and $D$ falls. The charge $q$ falls too: the weights depend on $y$ through $e^{ny}$, so $d\langle n\rangle/dy$ is the variance of $n$, which is positive, and $q=1-\langle n\rangle$. The right side of Eq.~\eqref{self} thus decreases while the left side increases, and there is one solution.

\section{How close to the average}

Equation~\eqref{q} can be bounded without being solved. For $y>0$, $|q|=2\sinh y/(2\cosh y+\lambda)$ decreases with $\lambda$, and $U\le0$ means $0<\lambda\le2$. The two ends of this range are
\begin{equation}
\lambda\to0:\ |q|=\tanh y,\qquad
\lambda=2:\ |q|=\frac{\sinh y}{\cosh y+1}=\tanh\frac y2 .
\end{equation}
Therefore $\tanh(y/2)\le|q|\le\tanh y$. Since $q$ is odd in $y$, for either sign
\begin{equation}
\operatorname{artanh}|q|\le|y|\le2\operatorname{artanh}|q| . \label{bound}
\end{equation}
Roots found from the sum over states obey this for $U=0$, $-0.03$, $-0.1$ and $-0.4$ eV at $q=0.05$, 0.3, 0.8 and $-0.5$. For $U=+0.2$ eV they violate it at each of these charges.

Next bound $|q|$. Define the mismatch that the defects must make up,
\begin{equation}
h_0=\bar e-x_0-cD(\bar e).
\end{equation}
The function $H(x)=x-x_0-Wq(x)-cD(x)$ increases, vanishes at the solution, and equals $h_0$ at $\bar e$, where $q=0$. If $h_0>0$, the solution lies below $\bar e$, so $q>0$. Since $x-cD(x)$ also increases,
\begin{equation}
Wq=x-x_0-cD(x)\le\bar e-x_0-cD(\bar e)=h_0 .
\end{equation}
For $h_0<0$ all inequalities reverse. In both cases $|q|\le|h_0|/W$, and Eq.~\eqref{bound} gives, for $U\le0$ and $|h_0|<W$,
\begin{equation}
\boxed{|x-\bar e|\le2kT\operatorname{artanh}\frac{|h_0|}{W}} \label{main}
\end{equation}
This is the pinning statement within the planar mean field. At fixed temperature $W\propto N$, so the bound falls as $1/N$ at high density. If instead $T\to0$ with $|h_0|/W$ staying below one, $x\to\bar e$ at finite density, as in the first section.

For negative $U$ with $-U\gg kT$ and a charge not close to $\pm1$, $\lambda$ is negligible and $x-\bar e\simeq-kT\operatorname{artanh}q$, half the bound for given $|q|$. The deviation is the entropy of mixing positive and negative defects: a net charge needs a slightly displaced Fermi level.

The replacement of many defects by a mean charge can be checked for defects sharing one capacitor. For $x_0=1.19$ eV, without depletion and with the $W$ of the next section, the full partition sum differs from the mean-field $x$ by 10 $\mu$eV for 512 defects and 2.5 $\mu$eV for 2048. This supports the averaging over occupations; it does not test the uniform-sheet potential.

\section{A GaAs contact}

Rough typical values for GaAs are $E_g=1.42$ eV, $\chi=4.07$ eV, relative permittivity 12.9 and electron mass 0.067. The contact is a chosen model: $N_D=10^{17}$ cm$^{-3}$, $\delta=1$ nm, interlayer relative permittivity 6, and $N=10^{14}$ cm$^{-2}=1$ nm$^{-2}$. The defect levels are those chosen above and are not attributed to an identified GaAs defect. With $e^2/\varepsilon_0=18.10$ eV\,nm,
\begin{equation}
W=\frac{18.10\times1\times1}{6}\ \text{eV}=3.02\ \text{eV}.
\end{equation}
At $x=\bar e$ the depletion charge is $1.04\times10^{12}$ cm$^{-2}$, about one hundredth of $N$, and $cD=0.031$ eV.

For $\Phi_M=4.30$ eV, $x_0=4.07+1.42-4.30=1.19$ eV. Then $h_0=0.60-1.19-0.031=-0.621$ eV and $|h_0|/W=0.206$. The bound is $2\times25.85\times0.209=10.8$ meV. The solution has $q=-0.204$ and $x=0.605$ eV, 5 meV above the average. Raising $N$ by factors of 10 and 100, a formal test beyond the density of surface atoms, reduces this deviation to 0.53 and 0.05 meV, which is the predicted $1/N$ law.

\begin{center}
\begin{tabular}{cccc}
$\Phi_M$ (eV) & $x_0$ (eV) & $x$, $U=-0.4$ eV & $x$, $U=+0.4$ eV\\
4.30 & 1.190 & 0.605 & 0.773\\
4.75 & 0.740 & 0.601 & 0.715\\
5.20 & 0.290 & 0.598 & 0.461
\end{tabular}
\end{center}

The work function changes by 0.90 eV. For negative $U$ the Fermi level moves by 8 meV, and the electron barrier $E_g-x$ stays between 0.815 and 0.822 eV. At 400 K, with gap and levels held fixed, $x$ runs from 0.607 to 0.597 eV. The spread grows with $kT$, but remains near 10 meV.

The threshold for the first metal, without depletion, is $N^*=1.96\times10^{13}$ cm$^{-2}$. At 30 K, half this density leaves $x=0.895$ eV, halfway between 1.190 and 0.600 eV. At one and a half times the threshold $x=0.602$ eV.

\section{What the sign of U contributes}

The last column of the table has the same average level, but the levels are interchanged: $e_1=0.40$ and $e_2=0.80$ eV. Equation~\eqref{q} still gives $q=0$ at $\bar e$, so negative $U$ is not what puts the neutral point at the average. What $U$ controls is how stiff that point is. Near $y=0$, $q\simeq-2y/(2+\lambda)$. Differentiating $x=x_0+Wq$ with respect to $x_0$ gives
\begin{equation}
S=\frac{dx}{dx_0}=1-\frac{2W}{(2+\lambda)kT}S
\quad\Rightarrow\quad
S=\left[1+\frac{2W}{(2+\lambda)kT}\right]^{-1}. \label{S}
\end{equation}
Without depletion this is also the change of barrier per change of metal work function, since $E_g-x$ and $\Phi_M$ enter with the same sign. Finite differences confirm it within a relative $10^{-3}$ for both signs of $U$.

For $U=-0.4$ eV, $S=0.0085$. For $U=0$ it is still only 0.017, so at this density strong pinning at the average does not require a negative $U$. For $U=+0.4$ eV, $S=0.95$: near the average almost every defect is neutral, and a small shift of $x$ produces almost no charge. Strong pinning at $\bar e$ requires
\begin{equation}
W\gg kT\left(1+e^{U/2kT}\right).
\end{equation}
For $U=+0.4$ eV the right side is about 59 eV, some twenty times the $W$ of the example. At the density used here, defects with $U=+0.4$ eV instead hold the Fermi level inside the window between the levels, some 30 to 75 meV from the nearer one, when $x_0+cD$, the value without defect charge, lies up to about 0.4 eV outside that window. This is why the table shows 0.773 and 0.461 eV, a spread of 0.31 eV.

\section{A defect with charges of one sign}

Let the same two levels belong to a double acceptor with charges 0, $-1$ and $-2$. Its charge is $-\langle n\rangle$, so without depletion $x=x_0-W\langle n\rangle$. For negligible $\lambda$,
\begin{equation}
\langle n\rangle=\frac{2e^{2y}}{1+e^{2y}}
\quad\Rightarrow\quad
x=\bar e+\frac{kT}{2}\ln\frac{\langle n\rangle}{2-\langle n\rangle}.
\end{equation}
As $N$ grows, the required charge per defect tends to zero. That was the midpoint of the charge range for the amphoteric defect, but here it is an end point. For $x_0>\bar e$ the Fermi level therefore drifts down logarithmically. With $x_0=1.19$ eV it is at 0.572 eV for $N=10^{14}$ cm$^{-2}$ and at 0.512 eV for a hundred times that density. The second density is a formal limit, far above that of surface atoms. The drift of 60 meV is close to $(kT/2)\ln100$. At fixed temperature, and with no other charge in the defect plane, pinning at the average in the dense limit thus requires end charges of opposite sign.

\section{Discrete charges and real contacts}

The uniform sheet is a doubtful assumption here, because the defects are about as far apart as they are from the metal. To size the error, 144 defects were placed at random on a square grid of 0.4 nm spacing in a periodic cell of side 12 nm. They interact through the screened potential of the layered structure, with each charge smeared over 0.1 nm. The depletion charge is fixed at its value for $x=\bar e$. Monte Carlo averages over five arrangements give the planar average of $x$, with standard errors:
\begin{center}
\begin{tabular}{lcc}
case & mean field (eV) & discrete (eV)\\
$\Phi_M=4.30$ eV & 0.605 & $0.551\pm0.009$\\
zero mismatch & 0.600 & $0.602\pm0.006$\\
$\Phi_M=5.20$ eV & 0.598 & $0.614\pm0.007$
\end{tabular}
\end{center}
The symmetric case stays at the average within its error, as it must, since reversing all charges leaves the interaction unchanged. In equilibrium this holds for every single arrangement, so the scatter between runs in this case, about 13 meV, comes from incomplete sampling, and the quoted errors include that contribution. For $\Phi_M=4.30$ eV the Fermi level overshoots $\bar e$ by $49\pm9$ meV, well beyond the 10.8 meV allowed by the bound~\eqref{main}, which therefore does not carry over to discrete charges. For $\Phi_M=5.20$ eV the shift also points past $\bar e$, by two standard errors with these five arrangements. This value is not converged to the digits shown: with unsmeared point charges and 24 arrangements it is $0.631\pm0.003$ eV, 17 meV higher and about 30 meV past $\bar e$, while the value for $\Phi_M=4.30$ eV stays at 0.55 eV.

The calculation does not isolate the cause of the overshoot. What survives is that $x$, averaged over the arrangements, stays within about 50 meV of $\bar e$ while $x_0$ changes by 0.90 eV. Single arrangements can deviate more.

Many metals on n-type GaAs give barriers of roughly 0.8 eV. The model's 0.82 eV is no evidence for this mechanism, because $\bar e$ was chosen, and metal-induced gap states can pin the level too. The defect density is high, roughly one per six to nine surface atoms, depending on the crystal face. In the mean field the interlayer field reaches 5.8 MV/cm, and the discrete result for the same metal implies an average of 6.4 MV/cm. Such fields are severe for a 1 nm layer, and a leaky native oxide may not sustain them. In an intimate contact there is no interlayer, and the defect levels mix with metal states, which this model omits.

The result is also static. For an assumed 3 eV tunnel barrier and the free-electron mass in the interlayer, the transmission factor is $2\times10^{-8}$. The lattice barrier is the height at which the curves for $n=0$ and $n=1$ cross when $x=\bar e$,
\begin{equation}
\frac{(R+|U|/2)^2}{4R}=\frac{0.60^2}{1.60}\ \text{eV}=0.225\ \text{eV}.
\end{equation}
With an assumed attempt rate of $10^{13}$ s$^{-1}$, one electron transfer from the metal then takes roughly 0.03 s. This is the mean-field figure, and it is very sensitive to the tunnelling mass: a mass of 0.5 gives about $2\times10^{-4}$ s and a mass of 0.3 about $10^{-5}$ s. With discrete charges the local potential differs from defect to defect, and the transfer time differs with it. Under a change of bias faster than its own transfer time a defect would keep its charge, unless it exchanges electrons with the semiconductor bands more quickly.

Further effects concern a barrier inferred from current. For a metal directly on the semiconductor, with the same depletion field, image lowering would be about 40 meV. The barrier maximum would then lie only about 1.4 nm from the metal, which is comparable with $\delta$. The figure therefore does not apply to the contact with its interlayer, for which the lowering is not computed here. The tunnelling energy of the depletion barrier is 6 meV, about a quarter of $kT$. Tunnelling at the Fermi level is then unimportant, but thermally excited electrons can still tunnel through the thin top of the barrier, and at this doping their current is not negligible. By itself, this would make a barrier inferred from purely thermal emission over the top come out too low. The interlayer also matters, because electrons must tunnel through it. If a barrier is deduced from the size of the current at one temperature and a transmission factor $t$ is left out, the barrier comes out too high by $kT\ln(1/t)$. For the factor $2\times10^{-8}$ assumed above this would be 0.46 eV; for a tunnelling mass of 0.5 it would be 0.32 eV. That factor, however, applies to electrons near the Fermi level. Those passing over the depletion barrier have about 0.8 eV more energy and tunnel more easily, so their shift is smaller. In a barrier deduced from the temperature dependence of the current, a constant factor $t$ drops out. The neglect of holes is safe: for an assumed hole mass of 0.5 their interface density is about $7\times10^8$ cm$^{-3}$, against $10^{17}$ cm$^{-3}$ donors. The numerical output lists the values behind these estimates.

\section*{Computed results}
\begin{verbatim}
GaAs gap, affinity (rough): 1.42, 4.07 eV
GaAs permittivity, mass (rough): 12.9, 0.067 m_e
donor density: 1.0e+17 cm^-3
temperature, kT: 300 K, 25.85 meV
interlayer thickness, permittivity: 1.0 nm, 6.0
defect density: 1.0e+14 cm^-2
bare level, bare repulsion: 1.20, 0.40 eV
relaxation energy R: 0.40 eV
levels e1, e2: 0.80, 0.40 eV
U, average level: -0.40, 0.60 eV
charging energy W: 3.016 eV
lambda: 8.733e-04; neutral fraction: 4.365e-04
depletion charge at average: 1.038e+12 cm^-2
its interlayer energy shift: 31.3 meV
metal work function 4.30 eV: x0 = 1.190 eV
  U<0: x = 0.6054 eV, q = -0.2042
  U<0: barrier = 0.8146 eV
  bound on deviation: 10.81 meV
  U>0: x = 0.7726 eV; U<0 at 400 K: 0.6071 eV
metal work function 4.75 eV: x0 = 0.740 eV
  U<0: x = 0.6015 eV, q = -0.0563
  U<0: barrier = 0.8185 eV
  bound on deviation: 2.94 meV
  U>0: x = 0.7145 eV; U<0 at 400 K: 0.6019 eV
metal work function 5.20 eV: x0 = 0.290 eV
  U<0: x = 0.5976 eV, q = +0.0916
  U<0: barrier = 0.8224 eV
  bound on deviation: 4.79 meV
  U>0: x = 0.4608 eV; U<0 at 400 K: 0.5968 eV
spread of x, U<0: 7.73 meV
spread of x, U>0: 311.7 meV
slope S at average, U<0: 0.00850; U>0: 0.9515
deviation at 1, 10, 100 times N: 5.357, 0.532, 0.053 meV
threshold density, first metal: 1.96e+13 cm^-2
30 K, half threshold: x = 0.8950 eV
30 K, 1.5 threshold: x = 0.6021 eV
512 defects, error of mean field: 9.99 ueV
2048 defects, error of mean field: 2.50 ueV
shift for g0/g2 = 2: 8.96 meV
double acceptor, N and 100 N: x = 0.5719, 0.5121 eV
discrete charges, first metal: x = 0.551 +- 0.009 eV
discrete charges, symmetric: x = 0.602 +- 0.006 eV
discrete charges, last metal: x = 0.614 +- 0.007 eV
largest interlayer field: 5.85 MV/cm
assumed tunnel barrier, attempt rate: 3.0 eV, 1e+13 1/s
tunnel factor: 1.96e-08; activation: 0.225 eV
rough one-electron transfer time: 3.07e-02 s
semiconductor image lowering: 40.3 meV
depletion tunnelling energy E00: 6.32 meV
interface hole density (hole mass 0.5): 7.39e+08 cm^-3
\end{verbatim}
